\section*{Percolation and the density dependence of hopping conductivity at random sites}

\section*{The question}

Electrons hop between localized states in a three-dimensional solid. The sites are placed independently and uniformly with density $n$, all have the same energy, and each holds at most one electron. Without a field, the hop rate between sites $i$ and $j$ a distance $r_{ij}$ apart is
\begin{equation}
w_{ij}=w_0\,e^{-2r_{ij}/a},
\end{equation}
the same in both directions. Here $a$ is the decay length of the amplitude, $\psi\sim e^{-r/a}$, and the rate goes as the square of an overlap. The mean occupation is $f$ and the temperature $T$; $k$ is Boltzmann's constant and $e>0$ the elementary charge.

Three facts about percolation may be used. Join all pairs of sites closer than $r$.
\begin{enumerate}
\item An infinite cluster appears when the mean number of bonds per site reaches $B_c=2.7$.
\item Above this threshold, a network of equal resistors on the bonds has a positive conductivity.
\item Below it, the probability of a large cluster falls exponentially with its size.
\end{enumerate}

\section*{Part (a): from hops to resistors}

\textbf{Question.} Show that in a weak field the hopping system is a network of resistors, and find the conductance between two sites.

\textbf{Answer.} Let the carrier charge be $q=\pm e$ and the electric potential $\Phi_i$. Detailed balance requires the field to multiply the ratio of the rate $i\to j$ to the reverse rate by $e^{\delta}$, with $\delta=q(\Phi_i-\Phi_j)/kT$. We split this equally, multiplying the forward rate by $e^{\delta/2}$ and the reverse rate by $e^{-\delta/2}$. Any other split multiplies both rates by a common factor $1+O(\delta)$; since the net current vanishes without a field, this changes the current only at second order. With occupation numbers $n_i=0,1$, the mean current from $i$ to $j$ is
\begin{equation}
I_{ij}=q\,w_{ij}\left[\langle n_i(1-n_j)\rangle e^{\delta/2}-\langle n_j(1-n_i)\rangle e^{-\delta/2}\right].
\end{equation}
To first order in the field, this has two parts. In the first, the products cancel:
\begin{equation}
\langle n_i(1-n_j)\rangle-\langle n_j(1-n_i)\rangle=\langle n_i\rangle-\langle n_j\rangle .
\end{equation}
The second part already carries a factor $\delta$, so its averages are taken in equilibrium, where sites of equal energy are independently occupied:
\begin{equation}
\frac{\delta}{2}\left[f(1-f)+f(1-f)\right]=\delta f(1-f).
\end{equation}
No factorization of the occupations out of equilibrium has been assumed. Write the change of occupation as a shift $\mu_i$ of the local chemical potential. Since $df/d\mu=f(1-f)/kT$,
\begin{equation}
\langle n_i\rangle=f+\frac{f(1-f)}{kT}\mu_i .
\end{equation}
Adding the two parts gives
\begin{align}
I_{ij}&=\frac{q\,w_{ij}f(1-f)}{kT}\left[\mu_i-\mu_j+q(\Phi_i-\Phi_j)\right]=G_{ij}(V_i-V_j),\\
V_i&=\Phi_i+\frac{\mu_i}{q},\qquad
G_{ij}=G_0e^{-2r_{ij}/a},\qquad G_0=\frac{e^2w_0f(1-f)}{kT}.
\end{align}
In the steady state the currents at each site sum to zero, which is Kirchhoff's law. The sign of $q$ has dropped out of $G_{ij}$.

A ring of five sites with two particles tests this result. At fixed particle number, $f(1-f)$ becomes $K(N-K)/[N(N-1)]=2\cdot3/(5\cdot4)=0.3$. The linear current from the full many-particle master equation and that from the resistor network are both $0.040824$ in model units.

\section*{Part (b): the critical radius}

\textbf{Question.} Separate the density from the network problem by measuring lengths in units of $n^{-1/3}$. Then find the radius at which an infinite cluster forms.

\textbf{Answer.} Let $\rho=rn^{1/3}$ and
\begin{equation}
x=\frac{2}{a n^{1/3}},\qquad \frac{2r}{a}=x\rho .
\end{equation}
The conductivity follows from the dissipated power, $\sigma E^2=\Omega^{-1}\sum G_{ij}(V_i-V_j)^2$, summed over bonds. For $N$ sites the volume is $\Omega=N/n$. A voltage difference is $E n^{-1/3}$ times a dimensionless drop $D_{ij}$, so
\begin{equation}
\sigma=\frac{n}{N}\,n^{-2/3}G_0\sum_{\rm bonds}e^{-x\rho_{ij}}D_{ij}^2
=G_0n^{1/3}s(x),\qquad
s(x)=\frac1N\sum_{\rm bonds}e^{-x\rho_{ij}}D_{ij}^2 .
\label{eq:scaling}
\end{equation}

The mean number of neighbours within $r$ is the density times the volume of a sphere. At the threshold,
\begin{equation}
\frac{4\pi}{3}n r_c^3=B_c
\quad\Rightarrow\quad
\rho_c=r_cn^{1/3}=\left(\frac{3\times2.7}{4\pi}\right)^{1/3}=0.864 .
\end{equation}

The given $B_c$ can be checked by adding bonds in order of length until a cluster closes on itself around a periodic box. Thirty boxes of 8000 sites give $B_c=2.734\pm0.018$, and sixty boxes of 1000 sites give $2.795\pm0.025$ (standard errors). The larger boxes agree with 2.7 within two standard errors. Because $\rho_c$ goes as the cube root of $B_c$, replacing 2.7 by 2.734 changes it by only 0.4\%.

\section*{Part (c): the exponential law}

\textbf{Question.} Show that for $an^{1/3}\to0$
\begin{equation}
\ln\sigma=-\frac{1.73}{a n^{1/3}}+\text{terms small compared with }\frac{1}{an^{1/3}} .
\end{equation}

\textbf{Answer.} The proof encloses $s(x)$ between two bounds. Take a unit field along one axis and write the voltage as $V_i=\phi_i-X_i$, with $X_i$ the coordinate along the field. The drop is $D_{ij}=\phi_i-\phi_j+X_j-X_i$. Consider
\begin{equation}
F[\phi]=\frac1N\sum_{\rm bonds}g_{ij}\left(\phi_i-\phi_j+X_j-X_i\right)^2,\qquad g_{ij}=e^{-x\rho_{ij}} .
\end{equation}
Its derivative is $\partial F/\partial\phi_i=(2/N)\sum_jg_{ij}D_{ij}$, which vanishes when the currents at site $i$ balance. Since $F$ is a sum of squares with positive weights, this stationary point is a minimum, and there $F=s$. Two consequences follow:
\begin{itemize}
\item any trial potential gives an upper bound on $s$;
\item lowering any $g_{ij}$ lowers $F$ for every $\phi$, or leaves it unchanged, and so cannot raise its minimum.
\end{itemize}

\emph{Lower bound.} Choose $\rho_1>\rho_c$. Remove every bond longer than $\rho_1$, and reduce the conductance of the others to $e^{-x\rho_1}$. What remains is a network of equal resistors above threshold. Its conductivity for unit conductances, $S(\rho_1)$, is positive by fact 2 and does not depend on $x$:
\begin{equation}
s(x)\ge S(\rho_1)\,e^{-x\rho_1}.
\end{equation}

\emph{Upper bound.} Choose $\rho_2<\rho_c$. The bonds shorter than $\rho_2$ form finite clusters. As a trial, let $V$ be constant on each cluster and equal to minus the mean coordinate of its sites. Bonds inside a cluster then dissipate nothing, and the remaining bonds all have $\rho>\rho_2$. For $x\ge x_0>0$ we have $e^{-x(\rho-\rho_2)}\le e^{-x_0(\rho-\rho_2)}$, so
\begin{equation}
s(x)\le e^{-x\rho_2}U(\rho_2),\qquad
U(\rho_2)=\frac1N\sum_{\rho_{ij}>\rho_2}e^{-x_0(\rho_{ij}-\rho_2)}D_{ij}^2 .
\end{equation}
A drop $D_{ij}$ is at most the bond length plus the extents of the two clusters. By fact 3 large extents are exponentially rare, so $U$ is finite.

\emph{Squeeze.} Take logarithms and divide by $-x$, which reverses the inequalities:
\begin{equation}
\rho_2-\frac{\ln U(\rho_2)}{x}\le-\frac{\ln s(x)}{x}\le\rho_1-\frac{\ln S(\rho_1)}{x}.
\end{equation}
Let $x\to\infty$ first, at fixed $\rho_1$ and $\rho_2$; the logarithms drop out. Then let both radii approach $\rho_c$. The result is $-\ln s/x\to\rho_c$. The factor $n^{1/3}$ in Eq.~(\ref{eq:scaling}) adds at most a term of order $\ln x$ when $n$ is varied at fixed $a$, which is small compared with $x$. Therefore
\begin{equation}
\ln\sigma\simeq-x\rho_c=-\frac{2\rho_c}{an^{1/3}}=-\frac{C}{an^{1/3}},\qquad C=2\times0.8638=1.73 .
\end{equation}
The law fixes the exponential factor and leaves a slower prefactor open.

Kirchhoff's equations were solved for ten periodic networks of 1500 sites, at $x=12.27$, $15.46$ and $19.48$. Both bounds, with $\rho_2=0.72$ and $\rho_1=1.00$, held in every network at every $x$. At $x=19.48$ the averages of $\ln s$ and its bounds are
\begin{equation}
-21.76\;\le\;-18.83\;\le\;-16.08 .
\end{equation}
A straight line through the three mean values of $\ln s$ has slope $-0.925$, which is 7\% steeper than $-\rho_c$. The quantity $\ln s+x\rho_c$ moves from $-1.56$ at the smallest $x$ to $-2.00$ at the largest, so the prefactor of $s$ falls by a factor of 1.6 while the exponential falls by about 500. Over this short range that resembles a prefactor proportional to $1/x$, but three points in finite networks do not establish a power law.

\section*{Part (d): which distance controls the current?}

\textbf{Question.} Find the mean distance to the nearest neighbour and explain why it does not set the exponent. What does one obtain by assuming a uniform field on all bonds?

\textbf{Answer.} The probability that no other site lies within $\rho$ is $e^{-4\pi\rho^3/3}$. The mean of a positive quantity is the integral of the probability that it exceeds $\rho$. With $t=4\pi\rho^3/3$,
\begin{equation}
\bar\rho=\int_0^\infty e^{-4\pi\rho^3/3}d\rho
=\left(\frac{3}{4\pi}\right)^{1/3}\frac13\int_0^\infty t^{-2/3}e^{-t}dt
=\left(\frac{3}{4\pi}\right)^{1/3}\Gamma\!\left(\tfrac43\right)=0.554 .
\end{equation}
Bonds up to this length number $(4\pi/3)(0.554)^3=0.71$ per site, well below 2.7. They form finite clusters, and the current must cross longer links to pass from one to the next. If the nearest-neighbour distance set the exponent, the coefficient $C$ would be $2\times0.554=1.11$ instead of 1.73. The computed slope, 0.925, lies much closer to 0.864 than to 0.554. ``Nearest-neighbour hopping'' thus names a regime in which distance alone selects the hops; the controlling length is the percolation radius.

A uniform field is the trial $\phi_i=0$, for which $D_{ij}=X_j-X_i$ and the average of $D^2$ over directions is $\rho^2/3$. Counting each pair once,
\begin{equation}
s\le\frac12\int_0^\infty4\pi\rho^2\,\frac{\rho^2}{3}\,e^{-x\rho}d\rho
=\frac{2\pi}{3}\,\frac{4!}{x^5}=\frac{16\pi}{x^5}.
\end{equation}
This is a valid bound but has no exponential in it. At $x=19.48$ it gives $1.8\times10^{-5}$, whereas the network has $s=e^{-18.83}=6.6\times10^{-9}$. The average is dominated by close pairs, which carry charge back and forth but not across the sample.

\section*{Part (e): lightly doped gallium arsenide}

\textbf{Question.} Apply the law to half-compensated n-type GaAs at 2~K with donor densities of 1, 2 and $4\times10^{15}$~cm$^{-3}$. Take relative permittivity 13, effective mass 0.067 electron masses and $w_0=10^{12}$~s$^{-1}$. Compare the densities at fixed $T$, $w_0$ and $f=1/2$, and judge which neglected effects matter.

\textbf{Answer.} The nearly isotropic conduction-band mass allows a single hydrogen-like decay length,
\begin{equation}
a=0.0529~\text{nm}\times\frac{13}{0.067}=10.3~\text{nm}.
\end{equation}
At $10^{15}$~cm$^{-3}$, $n^{-1/3}=100$~nm, so $r_c=86$~nm and the exponent is $1.73\times100/10.3=16.8$. The conductivity scale is
\begin{equation}
G_0n^{1/3}=\frac{(1.60\times10^{-19})(10^{12})(0.25)}{1.723\times10^{-4}}\times10^5=23~\text{S/cm},
\end{equation}
with $kT/e$ in volts and $n^{1/3}$ in cm$^{-1}$. Multiplying by $s=6.6\times10^{-9}$ gives $\sigma=1.5\times10^{-7}$~S/cm. For the three densities:

\begin{center}
\begin{tabular}{cccc}
$n$ (cm$^{-3}$) & $r_c$ (nm) & $C/(an^{1/3})$ & $\sigma$ (S/cm)\\
$1\times10^{15}$ & 86 & 16.8 & $1.5\times10^{-7}$\\
$2\times10^{15}$ & 69 & 13.4 & $7.8\times10^{-6}$\\
$4\times10^{15}$ & 54 & 10.6 & $1.9\times10^{-4}$
\end{tabular}
\end{center}

\emph{The prefactor.} From the lowest to the highest density the exponential alone raises $\sigma$ by $e^{16.83-10.60}\approx510$. The network gives about 1250. The difference is the factor $n^{1/3}$, which contributes 1.59, and the prefactor of $s$, which contributes 1.56. If one fitted $a$ to the network values at these two densities with the pure exponential, one would find $10.3\times\ln510/\ln1250\approx9.0$~nm, about 13\% below the value put in.

Hydrogen-like tails can add a factor $(r/a)^2$ to the rate. For $r>a$ the rate still falls with distance, because $d(2\ln r-2r/a)/dr=2/r-2/a<0$. Pairs closer than $a$ are rare here, at most $(4\pi/3)(0.163)^3\approx0.02$ per site. The order in which the important bonds join is therefore unchanged, and so is $r_c$. Evaluated at the critical radius, the factor would lower the conductivity ratio by $4^{2/3}=2.5$; solving the network with the factor in every conductance gives 2.3, and a ratio of about 540. Its near agreement with the pure exponential is a cancellation between prefactors.

\emph{Unequal donor energies.} Charged impurities shift the levels. Measure energies $E_i$ from the Fermi level. For $|E_i|\gg kT$, the equilibrium hop rate contains the chance that $i$ is full, the chance that $j$ is empty, and the cost of an upward hop. The energy in its exponent is
\begin{align}
&\max(E_i,0)+\max(-E_j,0)+\max(E_j-E_i,0)\nonumber\\
&\qquad=\tfrac12\left(|E_i|+|E_j|+|E_i-E_j|\right),
\end{align}
where $\max(y,0)=(y+|y|)/2$ was used and the terms linear in the energies cancelled. Divided by $kT$, this adds to $2r/a$, and percolation is repeated with the sum.

Take independent Gaussian levels whose standard deviation is the Coulomb energy at the mean spacing, $e^2n^{1/3}/(4\pi\varepsilon_0\varepsilon_r)$, with $\varepsilon_r=13$. That is 1.1~meV at the lowest density and 1.8~meV at the highest, against $kT=0.17$~meV. The critical exponent rises by 6.4 and 7.4 respectively. If the prefactor is left unchanged, the conductivity at $10^{15}$~cm$^{-3}$ falls by $e^{6.36}\approx580$, to $2.7\times10^{-10}$~S/cm, and the ratio between the extreme densities falls from 1250 to about 450. The prefactor does change, however. Part (a) derived the resistor network for equal energies; for unequal energies it is an approximation that neglects correlations between occupations out of equilibrium. The neglect need not be small: in a five-site chain between two reservoirs, with inner levels alternating in sign at two to four $kT$, the exact current is about 0.4 of the resistor value. Its size in the three-dimensional network is not computed here. When Kirchhoff's equations are solved in this approximation, with the full occupation factors and the cost of upward hops in each conductance, the conductivity falls by about 250 at the lowest density and by 800 to 900 at the highest, and the ratio is 350 to 400; these last two figures move by about 10\% between networks of 1500 and 6000 sites. The threshold shift alone thus overstates the loss by roughly a factor of two. This is still the largest correction found here. Real levels are correlated in space, so these figures give its size only.

\emph{Band electrons.} Warming reduces the energy term but frees electrons. At half compensation, with few free electrons, their density is $(N_c/2)e^{-E_b/kT}$, where $N_c\propto T^{3/2}$ is the effective density of band states and $E_b=5.4$~meV the binding energy. With a rough mobility of $10^4$~cm$^2$/Vs the band contributes $5\times10^{-15}$~S/cm at 2~K, which is negligible. At the lowest density $kT$ equals the energy width near 13~K. There the same formula gives
\begin{equation}
4.9\times10^{-15}\left(\frac{12.9}{2}\right)^{3/2}e^{31.3-4.9}\approx2\times10^{-2}~\text{S/cm},
\end{equation}
far above the hopping value. In this example no temperature makes the energy spread unimportant while hopping still carries the current.

\emph{Field and density limits.} At 1~V/cm, the energy gained over one critical hop at $10^{15}$~cm$^{-3}$ is $0.05\,kT$. Over a deliberately long network length, $r_c$ times the exponent, it is $0.84\,kT$, so a field of 0.1~V/cm is a safer choice for linear response. In real lightly doped n-GaAs at these temperatures, impact ionization of the donors sets in at fields of a few V/cm, and the hopping model then no longer applies. The parameter $an^{1/3}$ runs from 0.10 to 0.16. Doped semiconductors become metallic at roughly 0.25, where localized sites are no longer a valid starting point.

\emph{The real material.} The permittivity and mass are rough values for GaAs, and the densities are those of lightly doped layers. The rate $w_0$ is an order of magnitude, and every absolute hopping conductivity above scales with it. Among the effects estimated here, unequal energies matter most: at 2~K they lower the conductivity by a factor of about 250 at the lowest density and 800 to 900 at the highest in this model. The distance law can still be isolated if the critical hops share one activation energy $\varepsilon$. Then $e^{-\varepsilon/kT}$ multiplies every important conductance and comes out of the network as a common factor, and $\exp[-1.73/(an^{1/3})]$ describes how the remaining pre-exponential factor depends on density. When distance and energy compete in choosing the path, as they can at half compensation and 2~K, this separation is not assured.

\section*{Numbers as computed}
\begin{verbatim}
critical radius from Bc=2.7: 0.8638 n^(-1/3)
coefficient C: 1.7276
ring current, master equation: 0.040824 (model units)
ring current, resistor network: 0.040824 (model units)
simulated Bc, 1000 sites: 2.795 +- 0.025
simulated Bc, 8000 sites: 2.734 +- 0.018
C from simulated Bc: 1.735
counted bonds per site at r_c: 2.691
mean nearest-neighbour distance: 0.5540 n^(-1/3)
slope -d ln s/dx from Kirchhoff: 0.9248
slope times 2, to compare with C: 1.850
bound radii r2, r1: 0.72, 1.00 n^(-1/3)
inputs: permittivity 13, mass 0.067 m_e, T 2 K
decay length a: 10.27 nm
donor binding energy: 5.39 meV
kT: 0.1723 meV
density 1e+15 cm^-3:
  n^(-1/3) 100.0 nm, r_c 86.4 nm
  a n^(1/3) 0.103, x 19.48
  exponent C/(a n^(1/3)): 16.83
  ln s: lower -21.76, network -18.83, upper -16.08
  energy width 1.11 meV, added exponent 6.36
  sigma, equal energies: 1.55e-07 S/cm
  sigma, spread energies: 2.69e-10 S/cm
density 2e+15 cm^-3:
  n^(-1/3) 79.4 nm, r_c 68.6 nm
  a n^(1/3) 0.129, x 15.46
  exponent C/(a n^(1/3)): 13.35
  ln s: lower -17.74, network -15.14, upper -13.19
  energy width 1.40 meV, added exponent 7.10
  sigma, equal energies: 7.77e-06 S/cm
  sigma, spread energies: 6.43e-09 S/cm
density 4e+15 cm^-3:
  n^(-1/3) 63.0 nm, r_c 54.4 nm
  a n^(1/3) 0.163, x 12.27
  exponent C/(a n^(1/3)): 10.60
  ln s: lower -14.55, network -12.16, upper -10.89
  energy width 1.76 meV, added exponent 7.39
  sigma, equal energies: 1.93e-04 S/cm
  sigma, spread energies: 1.20e-07 S/cm
sigma ratio 4e15/1e15, exponential only: 506
sigma ratio 4e15/1e15, network, equal energies: 1249
sigma ratio 4e15/1e15, spread energies: 445
ratio divided by, if rate has (r/a)^2: 2.52
rough inputs: w0 1e+12 1/s, band mobility 1e+04 cm2/Vs
band conductivity: 4.9e-15 S/cm
field 1 V/cm: e F r_c/kT at 1e15 cm^-3: 0.050
same over the length r_c*exponent: 0.84
\end{verbatim}
